# Thickness error from incomplete wafer turns: response to speed, time and modulation

## Question

I grow an InGaAs layer for $T$ = 2 s on a wafer turning at $f$ = 100 rpm. How does the worst thickness error respond to each of these changes, made one at a time?

1. The speed rises to 102 rpm.
2. The speed falls to 90 rpm.
3. The speed doubles to 200 rpm.
4. The growth time doubles to 4 s.
5. The modulation of the growth rate doubles.

## Model and result

I follow a ring on the wafer, centred on the rotation axis. A point that starts at azimuth $\varphi$ moves through a stationary growth-rate pattern with one cycle per turn and sees

$$g(t)=g_0\,[1+e\cos(2\pi f t+\varphi)],\qquad 0<e<1 .$$

I take $f$ constant during growth, let growth start and stop abruptly and simultaneously around the ring, and hold $g_0$ and $e$ independent of $f$ and $T$. Thickness means deposited volume per unit area. I assume $g_0$ = 1 nm/s and $e$ = 5 %, so the errors below belong to this model.

With $N=fT$ turns, integration over the growth time gives

$$h(\varphi)=g_0T\left[1+e\,\frac{\sin(2\pi N+\varphi)-\sin\varphi}{2\pi N}\right]=g_0T\left[1+e\,\frac{\sin\pi N}{\pi N}\cos(\varphi+\pi N)\right].$$

The cosine averages to zero around the ring, so the mean thickness is $g_0T$. It also reaches $\pm1$, so the worst relative deviation $E$ from the mean and the worst absolute deviation $\Delta=g_0TE$ are

$$E=e\,\frac{|\sin\pi N|}{\pi N}\le\frac{e}{\pi N},\qquad \Delta=\frac{g_0e}{\pi f}\,|\sin\pi N| .$$

Both vanish for whole turns. I read $E$ as a product of two factors: $|\sin\pi N|$ depends on the leftover fraction of a turn, and $e/(\pi N)$ spreads that leftover over the whole layer.

My starting point is $N=10/3$, three whole turns and a third, with $|\sin\pi N|=\sqrt3/2$. The mean thickness is 2 nm, $E_0$ = 0.413 % against a bound of 0.477 %, and $\Delta_0$ = 8.27 pm.

## Predictions by reasoning

**1. Slightly faster.** The factor $1/N$ falls, but the leftover grows from a third towards half a turn, which raises the sine. The logarithmic slope decides between them:

$$s=\frac{d\ln E}{d\ln N}=\pi N\cot\pi N-1 .$$

At the starting point $s$ = 5.05, so faster rotation makes the error worse. The tangent predicts that a speed increase of 2.0 % raises $E$ by 10.1 %.

The slope stays positive up to the root of $\tan\pi N=\pi N$ between 3 and 7/2. This local maximum lies at $N$ = 3.471, or 104.1 rpm, beyond my new speed. Between whole turns, differentiating $NE$ twice with respect to $N$ gives

$$E''=-\pi^2E-\frac{2E'}{N},$$

which is negative wherever $E$ rises. I therefore expect an increase smaller than the tangent predicts.

**2. Slower.** Now $N=3$. Every point on the ring passes through three complete cycles, so the error drops to zero, although the bound $e/(\pi N)$ rises.

**3. Double speed.** Now $N=20/3$. The leftover is two thirds of a turn, which gives the same $|\sin\pi N|$ as one third. With $N$ doubled and the mean thickness unchanged, both $E$ and $\Delta$ halve.

**4. Double time.** Again $N=20/3$, so $E$ halves. The layer is twice as thick, so $\Delta$ stays as it was.

**5. Double modulation.** The number of turns is unchanged and both errors are linear in $e$, so both double.

## Calculation

I evaluate the formulas for $E$ and $\Delta$ in each case.

| Case | $N$ | $E$ (%) | $\Delta$ (pm) | Predicted $E/E_0$ | Calculated $E/E_0$ |
|---|---|---|---|---|---|
| Start | 3.33 | 0.413 | 8.27 | 1 | 1 |
| 1: 102 rpm | 3.40 | 0.445 | 8.90 | between 1 and 1.101 | 1.077 |
| 2: 90 rpm | 3 | 0 | 0 | 0 | 0 |
| 3: 200 rpm | 6.67 | 0.207 | 4.13 | 1/2 | 0.500 |
| 4: 4 s | 6.67 | 0.207 | 8.27 | 1/2 | 0.500 |
| 5: $e$ = 10 % | 3.33 | 0.827 | 16.54 | 2 | 2.000 |

All five predictions hold. In case 1 the error rises by 7.67 %, below the tangent's 10.1 %.

## Does the zero survive a timing error?

Case 2 relies on a cancellation, so I let a run planned for $n$ whole turns last too long by a fraction $\eta>0$. Then $N=n(1+\eta)$, and $|\sin x|\le|x|$ gives

$$E=e\,\frac{|\sin\pi n\eta|}{\pi n(1+\eta)}\le\frac{e\,\eta}{1+\eta},$$

a bound independent of $n$. For $n=3$ and an overrun of 1 %, I find $E$ = 0.0494 %, or 0.12 of the starting error. With this overrun, slowing to 90 rpm still leaves a smaller error than the 0.207 % that I get by doubling the speed with no overrun.